# Why injected self-interstitials help remove gold from silicon: test program

```python
# Result under test: kick-out equilibrium Au_i <-> Au_s + I in silicon gives
#   C_s = r * C_i / S,  r = Cs_eq/Ci_eq,  S = C_I/CI_eq,
# so injected self-interstitials I release substitutional gold Au_s into
# mobile interstitial gold Au_i, which a sink at the wafer face can collect.
# Concentrations are in cm^-3, lengths in cm, times in s, energies in eV.
# Material parameters are round, rough values for gold in silicon near 1273 K.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.sparse import diags, kron, csr_matrix
from scipy.special import gammaln

temperature = 1273.0
kT = const.k * temperature / const.e
lattice_parameter = const.physical_constants["lattice parameter of silicon"][0]
site_density = 8.0 / (lattice_parameter * 100.0) ** 3
Cs_eq, Ci_eq, CI_eq = 1e16, 1e14, 1e11
D_gold, D_self = 1e-5, 5e-6
r = Cs_eq / Ci_eq
K = r * CI_eq
half_width = 150e-4
gold = 1e13
sink_Ci = 1e8
injection = 10.0
capture_radius = 5e-8
k_release = 4 * np.pi * capture_radius * D_self
C_star = r * D_self * CI_eq / D_gold
cells = 80
h = half_width / cells


# ---- equilibrium from an explicit sum over lattice arrangements ----
lattice_sites = 1_000_000
interstitial_sites = 3_000_000
reaction_energy_kT = 6.2


def lattice_means(total_gold, surplus_self):
    """Mean numbers of Au_s, Au_i and I; each kick-out makes one Au_s and one I."""
    ns = np.arange(total_gold + 1.0)
    ni = total_gold - ns
    nI = surplus_self + ns
    log_weight = (gammaln(lattice_sites + 1) - gammaln(ns + 1)
                  - gammaln(lattice_sites - ns + 1)
                  + gammaln(interstitial_sites + 1) - gammaln(ni + 1)
                  - gammaln(nI + 1)
                  - gammaln(interstitial_sites - ni - nI + 1)
                  - reaction_energy_kT * ns)
    weight = np.exp(log_weight - log_weight.max())
    weight /= weight.sum()
    return weight @ ns, weight @ ni, weight @ nI


lattice_K = lattice_sites * np.exp(-reaction_energy_kT)
lattice_points = []
for surplus in (200, 1500, 4000):
    low, high = 400, 6000
    while high - low > 1:          # choose total gold so that mean Au_i is 400
        middle = (low + high) // 2
        if lattice_means(middle, surplus)[1] < 400:
            low = middle
        else:
            high = middle
    ns, ni, nI = lattice_means(high, surplus)
    assert abs(ns * nI / ni / lattice_K - 1) < 0.01
    assert abs(ns / high * (1 + nI / lattice_K) - 1) < 0.01
    lattice_points.append((ns, ni, nI))
lattice_points = np.array(lattice_points)
slope = np.polyfit(np.log(lattice_points[:, 2]),
                   np.log(lattice_points[:, 0]), 1)[0]
assert abs(slope + 1) < 0.01


# ---- transport: sink and injection at x=0, mirror plane at x=half_width ----
def diffusion(c, D, surface):
    gradient_flux = np.zeros(cells + 1)
    gradient_flux[0] = 2 * D * (c[0] - surface) / h
    gradient_flux[1:-1] = D * np.diff(c) / h
    return np.diff(gradient_flux) / h


neighbours = diags([np.ones(cells - 1), np.ones(cells), np.ones(cells - 1)],
                   [-1, 0, 1])
full_pattern = csr_matrix(kron(np.ones((3, 3)), neighbours))


def full_model(C0, S, t_end, start_S=1.0, Ci_surface=sink_Ci):
    """Three species with finite reaction rates; concentrations scaled by C0."""
    def rhs(t, y):
        ci, cs, cI = y.reshape(3, cells)
        release = k_release * (C0 * cs * cI - K * ci)
        return np.concatenate((
            diffusion(ci, D_gold, Ci_surface / C0) + release,
            -release,
            diffusion(cI, D_self, S * CI_eq / C0) - release))

    def ten_percent(t, y):
        return np.mean(y[:cells] + y[cells:2 * cells]) - 0.1

    start = np.concatenate((np.full(cells, start_S / r), np.ones(cells),
                            np.full(cells, start_S * CI_eq / C0)))
    sol = solve_ivp(rhs, (0, t_end), start, method="BDF", rtol=1e-6,
                    atol=1e-10, jac_sparsity=full_pattern,
                    events=ten_percent, dense_output=True)
    assert sol.success and len(sol.t_events[0]) > 0
    return sol, sol.t_events[0][0]


def reduced_time(C0, S, t_end, vacancy_ratio=0.0):
    """Time to 10% gold if local equilibrium holds and mobile storage is small.
    vacancy_ratio is D_V*CV_eq/(D_I*CI_eq)."""
    drive = S + D_gold * sink_Ci / (D_self * CI_eq) - vacancy_ratio / S

    def rhs(t, cs):
        load = 1 + C0 * cs / C_star
        s = (drive + np.sqrt(drive**2 + 4 * vacancy_ratio * load)) / (2 * load)
        return diffusion(cs * s / r, D_gold, sink_Ci / C0)

    def ten_percent(t, cs):
        return np.mean(cs) - 0.1

    sol = solve_ivp(rhs, (0, t_end), np.ones(cells), method="BDF", rtol=1e-6,
                    atol=1e-10, jac_sparsity=csr_matrix(neighbours),
                    events=ten_percent)
    assert sol.success and len(sol.t_events[0]) > 0
    return sol.t_events[0][0]


# Very dilute gold: decay rate of the full model against the effective diffusivity
D_eff = D_gold * injection / (r + injection)
rate_formula = D_eff * (np.pi / (2 * half_width)) ** 2
dilute, _ = full_model(1e10, injection, 3.2 / rate_formula,
                       start_S=injection, Ci_surface=0.0)
t1, t2 = 1 / rate_formula, 3 / rate_formula
m1, m2 = (np.mean(dilute.sol(t)[:2 * cells]) for t in (t1, t2))
rate_full = np.log(m1 / m2) / (t2 - t1)
assert abs(rate_full / rate_formula - 1) < 0.01

# Heavy gold load: mobile storage is small, interstitial supply is the limit
heavy = 1e14
heavy_run, heavy_t1 = full_model(heavy, 1.0, 6e4)
_, heavy_t10 = full_model(heavy, injection, 6e4 / injection)
heavy_reduced = reduced_time(heavy, 1.0, 6e4)
assert abs(heavy_reduced / heavy_t1 - 1) < 0.03
assert abs(heavy_t1 / heavy_t10 / injection - 1) < 0.05
state = heavy_run.sol(0.4 * heavy_t1).reshape(3, cells) * heavy
depletion_full = state[2, -1] / CI_eq
depletion_formula = 1 / (1 + state[1, -1] / C_star)
assert abs(depletion_full / depletion_formula - 1) < 0.03

# Worked example, without and with injection
example = {}
for S in (1.0, injection):
    run, time10 = full_model(gold, S, 4e4)
    early = run.sol(0.2 * time10).reshape(3, cells) * gold
    end = run.y[:, -1].reshape(3, cells) * gold
    final_Cs = end[1].mean()
    assert abs(final_Cs / (r * sink_Ci / S) - 1) < 0.01
    example[S] = (time10, early[2, -1] / CI_eq, final_Cs,
                  reduced_time(gold, S, 4e4),
                  reduced_time(gold, S, 4e4, vacancy_ratio=1.0))
gain = example[1.0][0] / example[injection][0]
gain_reduced = example[1.0][3] / example[injection][3]
gain_vacancy = example[1.0][4] / example[injection][4]
assert gain > 5
assert 1 < gain_vacancy < gain_reduced

# Sizes of neglected effects
intrinsic_n, bulk_doping = 1e19, 1e15
layer_doping, layer_depth = 2e20, 0.5e-4


def electron_ratio(doping):
    x = doping / (2 * intrinsic_n)
    return x + np.sqrt(1 + x * x)


needed_enhancement = 9 * half_width / layer_depth
consumed = 0.9 * gold * half_width
phosphorus_dose = layer_doping * layer_depth
hop_length = np.sqrt(D_gold / (k_release * K))

print(f"temperature {temperature:.0f} K; kT {kT:.4f} eV")
print(f"silicon site density {site_density:.3e} cm^-3")
print(f"inputs Cs_eq {Cs_eq:.1e}, Ci_eq {Ci_eq:.1e}, CI_eq {CI_eq:.1e} cm^-3")
print(f"inputs D_i {D_gold:.1e}, D_I {D_self:.1e} cm^2/s")
print(f"ratio r {r:.0f}; kick-out constant K {K:.2e} cm^-3")
print(f"kick-out free energy {kT*np.log(site_density/K):.3f} eV")
print(f"injection S {injection:.0f}; kT ln S {kT*np.log(injection):.3f} eV")
print(f"wafer {2*half_width*1e4:.0f} um; half {half_width*1e4:.0f} um")
print(f"initial gold {gold:.1e} cm^-3; sink C_i {sink_Ci:.1e} cm^-3")
for ns, ni, nI in lattice_points:
    print(f"lattice sum: I {nI:.1f}, Au_i {ni:.1f}, Au_s {ns:.1f} (numbers)")
print(f"lattice slope d ln Au_s / d ln I {slope:.4f}")
for S in (1.0, injection):
    print(f"closed wafer S={S:.0f}: Au_s fraction {r/(r+S):.4f}")
    print(f"S={S:.0f}: D_eff {D_gold*S/(r+S):.3e} cm^2/s")
print(f"dilute decay: full {rate_full:.5e}, formula {rate_formula:.5e} 1/s")
print(f"C* {C_star:.2e} cm^-3; initial C_s/C* {gold/C_star:.2f}")
print(f"heavy load {heavy:.1e} cm^-3: time S=1 {heavy_t1:.0f} s")
print(f"heavy load: reduced-equation time S=1 {heavy_reduced:.0f} s")
print(f"heavy load: time S={injection:.0f} {heavy_t10:.0f} s")
print(f"heavy load: time ratio {heavy_t1/heavy_t10:.2f}")
print(f"heavy midplane C_I/CI_eq: full {depletion_full:.4f}")
print(f"heavy midplane C_I/CI_eq: formula {depletion_formula:.4f}")
for S in (1.0, injection):
    time10, middle_S, final_Cs, reduced, with_vacancy = example[S]
    print(f"example S={S:.0f}: time to 10% gold {time10:.0f} s")
    print(f"  = {time10/60:.1f} min; reduced equation {reduced:.0f} s")
    print(f"  midplane C_I/CI_eq at 0.2 of this time {middle_S:.3f}")
    print(f"  predicted initial level S/(1+C_s/C*) {S/(1+gold/C_star):.3f}")
    print(f"  final C_s {final_Cs:.3e} cm^-3")
    print(f"  reduced time with vacancies {with_vacancy:.0f} s")
print(f"speed gain: full {gain:.2f}; reduced {gain_reduced:.2f}")
print(f"speed gain with vacancies (transport ratio 1) {gain_vacancy:.2f}")
print(f"capture radius {capture_radius*1e7:.2f} nm")
print(f"Au_i path before kick-out {hop_length*1e4:.2f} um")
print(f"intrinsic n {intrinsic_n:.1e}; bulk doping {bulk_doping:.1e} cm^-3")
print(f"bulk n/n_i - 1 {electron_ratio(bulk_doping)-1:.2e}")
print(f"P layer {layer_doping:.1e} cm^-3, {layer_depth*1e4:.2f} um deep")
print(f"P layer n/n_i {electron_ratio(layer_doping):.1f}")
print(f"enhancement needed to store 90% {needed_enhancement:.0f}")
print(f"I consumed per face {consumed:.2e} cm^-2")
print(f"I consumed per P atom {consumed/phosphorus_dose:.2e}")
print("done: every assertion held")
```

Printed output:

```
temperature 1273 K; kT 0.1097 eV
silicon site density 4.994e+22 cm^-3
inputs Cs_eq 1.0e+16, Ci_eq 1.0e+14, CI_eq 1.0e+11 cm^-3
inputs D_i 1.0e-05, D_I 5.0e-06 cm^2/s
ratio r 100; kick-out constant K 1.00e+13 cm^-3
kick-out free energy 2.450 eV
injection S 10; kT ln S 0.253 eV
wafer 300 um; half 150 um
initial gold 1.0e+13 cm^-3; sink C_i 1.0e+08 cm^-3
lattice sum: I 1006.5, Au_i 400.5, Au_s 806.5 (numbers)
lattice sum: I 1922.5, Au_i 400.5, Au_s 422.5 (numbers)
lattice sum: I 4193.7, Au_i 400.3, Au_s 193.7 (numbers)
lattice slope d ln Au_s / d ln I -0.9997
closed wafer S=1: Au_s fraction 0.9901
S=1: D_eff 9.901e-08 cm^2/s
closed wafer S=10: Au_s fraction 0.9091
S=10: D_eff 9.091e-07 cm^2/s
dilute decay: full 9.93674e-03, formula 9.96930e-03 1/s
C* 5.00e+12 cm^-3; initial C_s/C* 2.00
heavy load 1.0e+14 cm^-3: time S=1 19998 s
heavy load: reduced-equation time S=1 19987 s
heavy load: time S=10 2016 s
heavy load: time ratio 9.92
heavy midplane C_I/CI_eq: full 0.0477
heavy midplane C_I/CI_eq: formula 0.0476
example S=1: time to 10% gold 3675 s
  = 61.2 min; reduced equation 3650 s
  midplane C_I/CI_eq at 0.2 of this time 0.335
  predicted initial level S/(1+C_s/C*) 0.333
  final C_s 1.000e+10 cm^-3
  reduced time with vacancies 2606 s
example S=10: time to 10% gold 392 s
  = 6.5 min; reduced equation 364 s
  midplane C_I/CI_eq at 0.2 of this time 3.286
  predicted initial level S/(1+C_s/C*) 3.333
  final C_s 1.000e+09 cm^-3
  reduced time with vacancies 360 s
speed gain: full 9.37; reduced 10.03
speed gain with vacancies (transport ratio 1) 7.24
capture radius 0.50 nm
Au_i path before kick-out 5.64 um
intrinsic n 1.0e+19; bulk doping 1.0e+15 cm^-3
bulk n/n_i - 1 5.00e-05
P layer 2.0e+20 cm^-3, 0.50 um deep
P layer n/n_i 20.0
enhancement needed to store 90% 2700
I consumed per face 1.35e+11 cm^-2
I consumed per P atom 1.35e-05
done: every assertion held
```
